\section*{The Failure Plateau of a Defective Subpopulation in Oxide Breakdown, part 2}

Equal SiO$_2$ capacitors are held at constant voltage. A few fail early, failures almost stop, and the rest fail much later. In the mixture picture a fraction $p$ of devices carries a defect ($k=d$), and all have intrinsic breakdown ($k=i$). Each breakdown is Weibull with scale $\eta_k$, shape $\beta_k$, cumulative hazard $H_k=(t/\eta_k)^{\beta_k}$, survival $S_k=e^{-H_k}$ and failed fraction $F_k=1-S_k$. The population has $S=S_i(1-pF_d)$, $F=1-S$, $H=-\ln S$.

$F$ is within a relative tolerance $\varepsilon$ of $p$ between
\begin{equation}
\left(\frac{t_{\rm lo}}{\eta_d}\right)^{\beta_d}=\ln\frac1\varepsilon,
\qquad
t_{\rm lo}=\eta_d\left(\ln\frac1\varepsilon\right)^{1/\beta_d}
\label{eq:lo}
\end{equation}
and
\begin{equation}
t_{\rm hi}=\eta_i\left[-\ln\left(1-\frac{\varepsilon p}{1-p}\right)\right]^{1/\beta_i},
\label{eq:hi}
\end{equation}
if
\begin{equation}
\frac{\eta_i}{\eta_d}>
\frac{[\ln(1/\varepsilon)]^{1/\beta_d}}
{\left[-\ln\left(1-\varepsilon p/(1-p)\right)\right]^{1/\beta_i}} .
\label{eq:separation}
\end{equation}
The defective fraction among survivors is
\begin{equation}
p_{\rm left}=\frac{pS_iS_d}{(1-p)S_i+pS_iS_d}
=\frac{pS_d}{1-p+pS_d}.
\label{eq:left}
\end{equation}

For independent Weibull risks common to all devices, the slope $m=d\ln H/d\ln t$ never decreases. The mixture's mean window slope $\bar m$ obeys
\begin{equation}
\bar m\le m_{\rm b}=
\frac{1}{\ln(t_{\rm hi}/t_{\rm lo})}
\ln\frac{\ln[1-p(1+\varepsilon)]}{\ln[1-p(1-\varepsilon)]}.
\label{eq:criterion}
\end{equation}
The criterion $m_{\rm b}<\beta_d$ excludes such risks. A common risk with $H_2=-\ln(1-pF_d)$ and rate $h_2=dH_2/dt$ reproduces the mixture exactly; its total is
\begin{equation}
\int_0^\infty h_2\,dt=H_2(\infty)-H_2(0)=-\ln(1-p).
\label{eq:total}
\end{equation}

Example: a $10\,$nm film, thinned by $2\,$nm at the defect, has oxide voltage $V=9\,$V at temperature $T=398\,$K. The fields are $E_i=9.00$ and $E_d=11.25\,$MV/cm. The assumed law $\eta\propto e^{-\gamma E}$, $\gamma=3$ per MV/cm, gives $\eta_i/\eta_d=854$, with $\eta_i=3.0\times10^4\,$s and $\eta_d=35.13\,$s. The shapes are $\beta_i=6$, $\beta_d=0.8$. Defect density $D=2\,$cm$^{-2}$ and area $A=0.01\,$cm$^2$ give $\lambda=DA=0.02$ defects per device and $p=1-e^{-\lambda}=1.98\%$. Neglecting multiple defects changes the early failed fraction by at most about $\lambda/8$ relative to $p$. Below, $k_B$ is Boltzmann's constant, $J$ the tunnelling current density and $m^*$ the effective electron mass.

\subsection{The window in numbers}

Let $\varepsilon=0.10$. Equation \eqref{eq:lo} gives
\begin{equation}
t_{\rm lo}=35.13\ {\rm s}\times(2.303)^{1/0.8}
=35.13\ {\rm s}\times2.84\approx100\ {\rm s}.
\end{equation}
For the end, $\varepsilon p/(1-p)=0.00198/0.980=0.00202$, and
\begin{equation}
t_{\rm hi}=3.0\times10^4\ {\rm s}\times(0.00202)^{1/6}
=3.0\times10^4\ {\rm s}\times0.356\approx1.07\times10^4\ {\rm s}.
\end{equation}
The plateau lasts from about $1.7$ minutes to $3.0$ hours, a ratio of $107$ in time. Over this span $F$ rises from $1.78\%$ to $2.18\%$. At $1000\,$s the formula gives $1.980\%$. A direct simulation of one million devices, each given random breakdown times and failing at its earliest one, gives $1.990\%$. The expected sampling deviation is $\sqrt{p(1-p)/10^6}=0.014\%$ of all devices, so the two agree.

Among survivors at $t_{\rm lo}$, \eqref{eq:left} with $S_d=0.1$ gives a defective fraction $0.00198/(0.980+0.002)=0.20\%$. It was $1.98\%$ at the start. This is the depletion that flattens the curve.

The mean slope in the window is $0.043$, far below $\beta_d=0.8$, so the criterion is met. The bound $m_{\rm b}$ has the same value to the printed digits because $F$ nearly reaches both tolerance limits at the window's edges. The lowest slope, near $1200\,$s, is less than $10^{-5}$.

\subsection{A competing risk matched at the start of the window}

For comparison, let all devices have the same intrinsic breakdown and also a second Weibull risk of shape $0.8$. Choose its scale $\eta_c$ so that the total failed fraction at $t_{\rm lo}$ equals that of the mixture. There $H=-\ln(1-0.0178)=0.0180$, almost all of it due to the early risk. Hence
\begin{equation}
\eta_c=\frac{t_{\rm lo}}{(0.0180)^{1/0.8}}\approx1.5\times10^4\ {\rm s}.
\end{equation}
By $t_{\rm hi}$ the early hazard has grown by $107^{0.8}=42$, to $0.756$. The intrinsic hazard adds $0.002$, so
\begin{equation}
F(t_{\rm hi})=1-e^{-0.758}=53\% .
\end{equation}
The mixture has reached $2.2\%$. Of $1000$ devices put on test, the mixture leads one to expect $4$ failures inside the window and the matched competing risk $514$.

One could try to imitate the plateau with a smaller shape. Competing risks with a mean slope of $0.043$ in the window must have a slope no larger than that at earlier times. Extrapolated back from $t_{\rm lo}$ to $1\,$s, their hazard is at least $0.0180\times(1/99.6)^{0.0434}=0.0147$, so about $1.5\%$ would have failed by then. In the mixture $H_d(1\,{\rm s})=(1/35.13)^{0.8}=0.058$ and $F\approx0.0198\times0.056=0.11\%$. Of $1000$ devices, about $15$ would have failed by $1\,$s instead of about one, so with a sample of this size the early data remove the imitation.

A common risk that dies out remains possible. By \eqref{eq:total} it would need a total hazard of $0.020$ per device, and no count of failure times could distinguish it from the mixture.

\subsection{How many devices are needed}

The chance that $n$ devices contain no defective one is $(1-p)^n$. To make it at most $5\%$,
\begin{equation}
n\ge\frac{\ln0.05}{\ln(1-p)}=\frac{2.996}{0.0200},
\qquad n=150 .
\end{equation}
This number makes one defective device likely; it does not make a plateau visible. The number of defective devices has mean $np$ and variance $np(1-p)$, so an estimate of $p$ has the relative standard deviation
\begin{equation}
\frac{\sqrt{np(1-p)}}{np}=\sqrt{\frac{1-p}{np}} .
\end{equation}
For $n=1000$ it is $\sqrt{0.980/19.8}=22\%$. The tolerance $\varepsilon=10\%$ describes the flatness of the underlying curve, not the accuracy of a measured height. The distinction from the matched competing risk is much easier than the measurement of $p$, since it compares $4$ expected failures with $514$.

\subsection{The plateau at the voltage of use}

Now lower the oxide voltage to $5\,$V and keep the temperature, shapes, thinning and $p$ fixed. Let $d_i=10\,$nm and $d_d=8\,$nm. With $V$ in volts, $d$ in nm and fields in MV/cm, the exponential law gives
\begin{equation}
\ln\frac{\eta_i}{\eta_d}=10\,\gamma V
\left(\frac1{d_d}-\frac1{d_i}\right),
\end{equation}
which is proportional to $V$. At $5\,$V the ratio is $e^{3.75}=42.5$ instead of $854$. All times are longer, since $\eta_i$ grows by $e^{3(9-5)}=e^{12}$, but the defect life grows more than the intrinsic life. The window runs from about $10$ to $55$ years. In this model a ten-year service life falls on the rising part of the curve, just before the plateau.

The window closes when the lifetime ratio equals the right-hand side of \eqref{eq:separation}, here $2.84/0.356=8.0$. The voltage follows from $0.75V=\ln8.0$, which gives $V=2.8\,$V. Below it $t_{\rm lo}>t_{\rm hi}$, and the two bounds no longer guarantee a flat interval. The curve still passes through $p$, but it stays within $10\%$ of $p$ only for a factor of about $1.3$ in time or less, which is too short to be seen as a plateau.

This narrowing depends on the acceleration law. Suppose instead that $\eta\propto e^{G/E}$, with $G$ chosen to give the same ratio of $854$ at $9\,$V. Then
\begin{equation}
G=\frac{6.75}{1/9-1/11.25}=304\ {\rm MV/cm},
\qquad
\ln\frac{\eta_i}{\eta_d}=\frac{G(d_i-d_d)}{10V}.
\end{equation}
The logarithm is now proportional to $1/V$. At $5\,$V it is $12.2$, and the ratio is $1.9\times10^5$. The window widens to a ratio of about $1.9\times10^5/8.0\approx2\times10^4$ in time. It also moves far out: $\eta_d$ grows by $e^{304(1/6.25-1/11.25)}=e^{21.6}$, so the window opens only after about $7600$ years. The two laws agree on the lifetime ratio at stress and disagree on the direction of its change. Within the mixture picture, a plateau measured at one voltage fixes $p$, but not the position or duration of the plateau in use.

\subsection{Effects left out}

The two variations between devices considered here narrow the window. Let the defect thinning have a normal spread of standard deviation $0.3\,$nm. Defects with less thinning live longer, and $F/p$ at $t_{\rm lo}$ drops from $0.90$ to $0.82$. The small shape $\beta_d=0.8$ may itself come from such a spread. It corresponds to a standard deviation $\pi/(\sqrt6\,\beta_d)=1.6$ in $\ln t$, and $\ln\eta_d$ changes by $3\times90/64=4.2$ per nm of thinning, so a spread of about $0.4\,$nm would give the same width in $\ln t$. It would not give a Weibull law of shape $0.8$. With shape $6$ at each defect and a normal spread of $0.38\,$nm, the slope of the defect branch falls from about $1.3$ at $1\%$ to about $0.5$ at $90\%$ of the defects failed, and the longer late tail shortens the window ratio from $107$ to about $47$. In that case adding a spread counts it twice, and $\beta_d$ would rise at lower voltage instead of staying fixed as assumed above.

Next let the oxide thickness vary between devices with standard deviation $0.1\,$nm, while the defect lifetimes are held at their nominal values. Now $F/p$ at $t_{\rm hi}$ rises from $1.10$ to $1.38$. The size follows from the tail of thin films. The field changes by $9/10=0.9\,$MV/cm per nm, so one standard deviation changes $\ln\eta_i$ by $3\times0.09=0.27$ and $\ln H_i$ by $6\times0.27=1.62$. For a standard normal variable $z$, the mean of $e^{az}$ is $e^{a^2/2}$. In this linear estimate the mean early intrinsic hazard grows by $e^{1.62^2/2}=3.7$, which would turn an excess of $0.10$ into about $0.37$. The close match with $1.38$ is partly a cancellation: the curvature of $1/d$ raises the factor for the mean hazard to about $3.95$, and the saturation of $F_i$ in the thinnest films lowers the factor for the failed fraction to $3.75$. If $\beta_i$ has been fitted to devices that already vary in thickness, the spread has already lowered the fitted shape, and adding it again would count it twice. The averaged distribution is no longer a Weibull law, however, so a fit to the bulk of the failures need not give the early tail that sets $t_{\rm hi}$.

With both spreads the $10\%$ window runs from about $190$ to $8500\,$s. It is narrower, but the plateau and its height remain.

Several defects in one device change $F$ by at most $0.25\%$ of $p$, in agreement with $\lambda/8$.

Trapped electrons change the field during stress. For a sheet of $N_t$ electrons per area in the middle of the film, Gauss's law makes the fields on its two sides differ by $qN_t/\epsilon$, where $q$ is the elementary charge and $\epsilon$ the oxide permittivity. At fixed oxide voltage their mean is unchanged, so each side shifts by $qN_t/(2\epsilon)$. For $N_t=10^{12}\,$cm$^{-2}$ this is $0.23\,$MV/cm, or a factor $e^{3\times0.23}=2.0$ in lifetime if the shifted field controls breakdown. Compared with a window ratio of $107$, this moves an edge without closing the window.

A temperature error of $5\,$K with an activation energy of $0.7\,$eV changes lifetimes by a factor $1.29$. If both breakdowns have this activation energy, the curve moves along the $\ln t$ axis without changing shape. If instead $\gamma\propto1/T$, the two activation energies differ by $\gamma k_BT(E_d-E_i)=0.23\,$eV, and $5\,$K of heating lowers the lifetime ratio from $854$ to $e^{6.75\times398/403}=785$.

The tunnelling current is estimated from the Fowler--Nordheim formula without temperature correction,
\begin{equation}
J=\frac{q^3E^2}{8\pi h\phi\,(m^*/m_e)}
\exp\left[-\frac{8\pi\sqrt{2m^*}\,\phi^{3/2}}{3hqE}\right],
\end{equation}
in SI units, where $h$ is Planck's constant and $m_e$ the electron mass. A barrier $\phi=3.1\,$eV and $m^*=0.42\,m_e$ give $2.1\times10^{-4}\,$A/cm$^2$ at $9\,$MV/cm. The device current is $2.1\,\mu$A, which loses $2.1\,$mV across $1\,$k$\Omega$. This is negligible beside $9\,$V. If the current stayed constant, $2.2\,$C/cm$^2$ would have passed by $t_{\rm hi}$. At $398\,$K the thermal tail of the electron supply raises the current, the voltage drop and the charge by a factor of about $1.4$ for a strongly degenerate emitter; the factor is larger, about $2$, if the Fermi level lies only $0.1\,$eV above the conduction-band edge of the emitting silicon.

\subsection{The model beside real oxides}

The thickness, temperature and field are those of a strongly accelerated test on a fairly thick gate oxide. The lifetime parameters are rough typical values, not a fit to a process. The local field of $11\,$MV/cm is near the strength of good SiO$_2$, roughly $10\,$MV/cm or somewhat more, which suits a spot that fails within minutes. The assumed $D=2\,$cm$^{-2}$ is high for a mature process. With $D=0.1\,$cm$^{-2}$ and the same area, $p$ would be $0.1\%$, and about $3000$ devices would be needed for a $95\%$ chance of including one defective device. The voltage here is that across the oxide; the applied gate voltage also contains the flat-band voltage and the potential drop in the silicon. The model also assumes one thinning and one thickness, whereas both vary in real devices. For the spreads used above, this variation shortens the window ratio from $107$ to about $45$, if the defect lifetimes vary only through the thinning. A plateau needs a gap between the thinning of the defects and zero. For a normal spread of $1\,$nm about the mean of $2\,$nm the window ratio is only about $4$ at uniform thickness ($3.4$ with the thickness spread), and for an exponential distribution of thinning with the same mean it is about $1.3$, so that no plateau is seen. The thickness spread of $0.1\,$nm also bends the intrinsic branch on its own: its slope falls from about $6$ in the early tail to about $3$ at $63\%$ failure. A falling slope in real data is therefore not by itself a sign of a defective subpopulation.

\section*{Calculated quantities}
\begin{verbatim}
Oxide thickness, thinning: 10.0, 2.0 nm
Stress voltage, temperature: 9.0 V, 398 K
Normal and defect field: 9.00, 11.25 MV/cm
Field acceleration gamma: 3.0 per MV/cm
Shapes beta_i, beta_d: 6.0, 0.8
Intrinsic scale eta_i: 3.000e+04 s
Lifetime ratio eta_i/eta_d: 854.1
Defect scale eta_d: 35.13 s
Defect density, area: 2.0 /cm2, 0.010 cm2
Mean defects per device: 0.0200
Plateau p: 1.980 %
Plateau on Weibull plot: -3.912
Tolerance eps: 0.10
Window t_lo, t_hi: 99.6, 10668 s
Window ratio t_hi/t_lo: 107.1
Mixture F at t_lo: 1.782 %
Mixture F at 1000 s: 1.980 %
Simulated F at 1000 s: 1.990 %
Mixture F at t_hi: 2.178 %
Competing-risk scale eta_c: 15131 s
Competing F at t_hi: 53.15 %
Lowest mixture slope: 0.00000
Time of lowest slope: 1207 s
Mean window slope: 0.0434
Upper bound on mean slope: 0.0434
Total hazard of equivalent risk: 0.020000
Devices in count example: 1000
Window failures, mixture: 3.96
Window failures, competing: 513.6
Devices for 95% chance of a defect: 150
Use voltage: 5.0 V
Use lifetime ratio, exponential law: 42.5
Use window: 10.3 to 55.1 years
Lowest voltage with a window: 2.77 V
Reciprocal-law constant: 303.8 MV/cm
Use ratio, reciprocal law: 1.89e+05
Thinning spread (sd): 0.3 nm
F/p at t_lo with it: 0.816
Thickness spread (sd): 0.1 nm
F/p at t_hi with it: 1.375
Window, both spreads: 188 to 8457 s
Multiple-defect error / p: 0.250 %
Trapped electrons, mid-film: 1.0e+12 /cm2
Trap field shift: 0.232 MV/cm
Lifetime factor from traps: 2.01
Activation energy: 0.7 eV
Temperature error: 5.0 K
Lifetime factor from it: 1.29
Barrier, mass: 3.1 eV, 0.42 m_e
Tunnelling current density: 2.10e-04 A/cm2
Injected charge by t_hi: 2.24 C/cm2
Series resistance: 1000 ohm
Series voltage drop: 2.10 mV
\end{verbatim}
